# Exchange energy of an ideal two-dimensional electron gas

## Problem

Electrons at a semiconductor interface have sheet density $n=10^{13}\ \mathrm{cm^{-2}}$, effective mass $m=0.2\,m_0$, where $m_0$ is the free-electron mass, and relative permittivity $\varepsilon_r=8.9$. Treat them first as an ideal two-dimensional gas: a layer of zero thickness at zero temperature, with one isotropic valley, equal numbers of both spins, and a uniform neutralizing background.

(a) Derive the first-order exchange energy per electron.

(b) Evaluate it, and decide what part the mass plays. Compare it with the kinetic energy, and compare the unpolarized state with the fully polarized one.

(c) Estimate how the exchange energy changes when the layer has a finite thickness, when a metal gate lies 20 nm away, and when the temperature is 300 K. Also consider correlation and the response of the crystal lattice.

## Solution to (a)

### The exchange sum

Two electrons a distance $r$ apart have the interaction energy

$$v(r)=\frac{C}{r},\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}.$$

"First order" means that the interaction is averaged in the ground state of the noninteracting gas. This state is a Slater determinant of plane waves $e^{i\mathbf k\cdot\mathbf r}/L$ in a periodic square of side $L$. For each spin, all states with $k<k_F$ are filled. A state occupies an area $(2\pi/L)^2$ in wavevector space, so that

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\sqrt{2\pi n}.$$

The average of the pair interaction in a determinant has a direct part and an exchange part. The direct part is the electrostatic energy of the uniform electron charge, which the background cancels. The exchange part has a minus sign, because the determinant changes sign when two electrons are interchanged. It couples equal spins only, since the overlap of opposite spin states is zero. With a factor 1/2 to count each pair once,

$$E_x=-\frac12\sum_\sigma\sum_{\mathbf k,\mathbf k'}\frac{1}{L^2}\,\tilde v(|\mathbf k-\mathbf k'|),$$

where both wavevectors are occupied and $\tilde v$ is the two-dimensional Fourier transform. The angular integral gives a Bessel function, and $\int_0^\infty J_0(qr)\,dr=1/q$, so

$$\tilde v(q)=\int d^2r\,\frac{C}{r}e^{-i\mathbf q\cdot\mathbf r}
=2\pi C\int_0^\infty J_0(qr)\,dr=\frac{2\pi C}{q}.$$

### The shift of one state

Define the exchange shift of an occupied state $\mathbf k$ as

$$\Sigma(k)=-\frac1{L^2}\sum_{\mathbf k'}\tilde v(|\mathbf k-\mathbf k'|).$$

For a large system the sum becomes $L^2\int d^2k'/(2\pi)^2$, and

$$\Sigma(k)=-\frac{C}{2\pi}\int_{k'<k_F}\frac{d^2k'}{|\mathbf k-\mathbf k'|}.$$

The integrand diverges at $\mathbf k'=\mathbf k$, but the integral is finite. To see this, put $\mathbf k'=\mathbf k+\mathbf p$ and use polar coordinates for $\mathbf p$, with $\theta$ measured from $\mathbf k$. Then $d^2p/p=dp\,d\theta$: the area element cancels the singularity. What remains is the length of the ray from $\mathbf k$ to the edge of the disc. At the edge,

$$p^2+2kp\cos\theta+k^2=k_F^2,$$

whose positive root is

$$p_{\max}=-k\cos\theta+\sqrt{k_F^2-k^2\sin^2\theta}.$$

The first term integrates to zero over a full turn. With $x=k/k_F$,

$$\Sigma(k)=-\frac{Ck_F}{2\pi}\,I(x),\qquad
I(x)=\int_0^{2\pi}\sqrt{1-x^2\sin^2\theta}\;d\theta.$$

At the centre $I(0)=2\pi$, hence $\Sigma(0)=-Ck_F$. At the edge $I(1)=\int_0^{2\pi}|\cos\theta|\,d\theta=4$, hence $\Sigma(k_F)=-2Ck_F/\pi$. Exchange lowers a state at the centre more, because the other occupied states surround it on all sides.

### The average over the disc

The energy is $E_x=\frac12\sum_{\sigma,\mathbf k}\Sigma(k)$. The energy per electron is therefore half the average shift. In a uniformly filled disc the fraction of states between $x$ and $x+dx$ is $2x\,dx$, which gives

$$\varepsilon_x=\frac12\int_0^1 2x\,\Sigma(k_Fx)\,dx
=-\frac{Ck_F}{2\pi}J,\qquad J=\int_0^1xI(x)\,dx.$$

Do the $x$ integral first. Let $s=|\sin\theta|$ and $c=|\cos\theta|$, so that $1-s^2=c^2$. Then

$$\int_0^1x\sqrt{1-x^2s^2}\,dx=\frac{1-(1-s^2)^{3/2}}{3s^2}
=\frac{1-c^3}{3(1-c^2)}.$$

Cancel the common factor $1-c$:

$$\frac{1-c^3}{3(1-c^2)}=\frac{1+c+c^2}{3(1+c)}
=\frac13\left(c+\frac1{1+c}\right).$$

The four quarter-turns contribute equally, and $\int d\theta/(1+\cos\theta)=\tan(\theta/2)$. Thus

$$J=\frac43\int_0^{\pi/2}\left(\cos\theta+\frac1{1+\cos\theta}\right)d\theta
=\frac43(1+1)=\frac83.$$

The exchange energy per electron is

$$\boxed{\varepsilon_x=-\frac{4}{3\pi}Ck_F=-\frac{4}{3\pi}\,\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}\sqrt{2\pi n}}$$

The derivative of the energy per area with respect to density gives the exchange part of the chemical potential. Since $\varepsilon_x\propto n^{1/2}$,

$$\frac{d(n\varepsilon_x)}{dn}=\frac32\varepsilon_x=-\frac{2Ck_F}{\pi}=\Sigma(k_F).$$

This is the shift of the state at the Fermi edge, where an added electron goes.

## Solution to (b)

### The number

The density is $0.10\ \mathrm{nm^{-2}}$, and

$$k_F=\sqrt{2\pi(0.10)}=0.7927\ \mathrm{nm^{-1}},\qquad
C=0.16179\ \mathrm{eV\,nm}.$$

Their product is $Ck_F=128.25$ meV. Hence

$$\varepsilon_x=-0.42441\times128.25\ \mathrm{meV}=-54.43\ \mathrm{meV},$$

or about $-54$ meV per electron ($-8.7\times10^{-21}$ J).

### The mass

The result does not contain $m$. The density fixes the Fermi disc, and the plane waves in it are the same for every mass. The mass does appear if the result is written in effective atomic units:

$$a^*=\frac{\hbar^2}{mC},\qquad \mathrm{Ry}^*=\frac{C}{2a^*},\qquad
r_s=\frac1{a^*\sqrt{\pi n}}.$$

From the last relation $k_F=\sqrt{2\pi n}=\sqrt2/(r_sa^*)$. With $C/a^*=2\,\mathrm{Ry}^*$,

$$\varepsilon_x=-\frac{4\sqrt2}{3\pi}\frac{C}{r_sa^*}
=-\frac{8\sqrt2}{3\pi}\frac{\mathrm{Ry}^*}{r_s}.$$

Both $\mathrm{Ry}^*$ and $r_s$ are proportional to $m$ at fixed density and permittivity, so the mass cancels. Here $a^*=2.355$ nm, $\mathrm{Ry}^*=34.35$ meV and $r_s=0.7576$. The formula gives $-1.200\times34.35/0.7576=-54.4$ meV, as before.

### Exchange against kinetic energy

The mass matters for the kinetic energy. Using $\hbar^2/m=Ca^*=0.381\ \mathrm{eV\,nm^2}$, the Fermi energy is

$$E_F=\frac{\hbar^2k_F^2}{2m}=119.7\ \mathrm{meV}.$$

In two dimensions the average of $k^2$ over the disc is $k_F^2/2$, so the mean kinetic energy is $E_F/2=59.8$ meV. The first-order total is $59.8-54.4=5.4$ meV per electron. Kinetic energy grows as $n$ and the size of the exchange energy as $\sqrt n$. Their ratio, $|\varepsilon_x|/(E_F/2)\propto n^{-1/2}$, is 0.91 here. The first-order description improves toward high density; toward low density the interaction dominates and the determinant of plane waves becomes a poor starting point.

### The fully polarized state

If all spins are parallel, one disc must hold all the electrons. Its radius is $\sqrt{4\pi n}=\sqrt2\,k_F$. The derivation in (a) averages over one disc of one spin, so it applies with this larger radius:

$$\varepsilon_x^{\rm pol}=\sqrt2\,\varepsilon_x=-77.0\ \mathrm{meV}.$$

Exchange gains 22.5 meV, but the kinetic energy doubles to 119.7 meV. The first-order total is then 42.7 meV, above the 5.4 meV of the unpolarized state. At this density, and within this comparison of two uniform states, the unpolarized gas is lower.

## Solution to (c)

### Exchange with a modified interaction

Suppose that the interaction becomes $\tilde v(q)F(q)$. It is convenient to collect all pairs with the same separation $\mathbf q=\mathbf k'-\mathbf k$. For given $\mathbf q$, the allowed $\mathbf k$ fill the overlap of two discs displaced by $q$. This overlap consists of two equal circular segments, with area

$$A(q)=2k_F^2\left[\arccos y-y\sqrt{1-y^2}\right],\qquad y=\frac{q}{2k_F}.$$

The sum over two spins cancels the factor 1/2 in $E_x$. Dividing by the number of electrons $nL^2$ gives

$$\varepsilon_x=-\frac1n\int\frac{d^2q}{(2\pi)^4}\frac{2\pi C}{q}A(q)F(q)
=-\frac{C}{4\pi^2n}\int_0^{2k_F}A(q)F(q)\,dq.$$

For $F=1$, use $\int_0^1\arccos y\,dy=1$ and $\int_0^1y\sqrt{1-y^2}\,dy=1/3$. The integral of $A$ is $8k_F^3/3$, and $n=k_F^2/(2\pi)$ returns $-4Ck_F/(3\pi)$.

### Finite thickness

Let the interface be a hard wall at $z=0$, and let all electrons share the Fang–Howard wavefunction, whose density is

$$\rho(z)=\frac{b^3}{2}z^2e^{-bz},\qquad z>0.$$

The parameter $b$ follows from minimizing the kinetic plus electrostatic energy. For $\psi=\sqrt{\rho}$,

$$\int_0^\infty\psi'^2dz=\frac{b^3}{2}\int_0^\infty\left(1-\frac{bz}{2}\right)^2e^{-bz}dz=\frac{b^2}{4},$$

so the kinetic energy of motion along $z$ is $\hbar^2b^2/(8m)$.

Assume that the positive charge is a sheet at the interface and that the buffer beneath holds no other charge. The force on an electron at $z$ is then $KQ(z)$, where $K=4\pi Cn$ is the force at the interface and

$$Q(z)=\int_z^\infty\rho\,dz'=\left(1+u+\tfrac12u^2\right)e^{-u},\qquad u=bz,$$

is the fraction of electrons beyond $z$. The field energy per electron is

$$\frac K2\int_0^\infty Q^2dz=\frac{33K}{32b}.$$

Setting the derivative of the total energy to zero,

$$\frac{\hbar^2b}{4m}-\frac{33K}{32b^2}=0
\quad\Rightarrow\quad b^3=\frac{33mK}{8\hbar^2}.$$

The interface field is $K/e=2.03$ MV/cm, which gives $b=1.301\ \mathrm{nm^{-1}}$. The mean distance from the interface is $3/b=2.31$ nm, and the standard deviation of $z$, which measures the thickness, is $\sqrt3/b=1.33$ nm. This is comparable with $1/k_F=1.26$ nm, so the layer is not thin on the scale that matters for exchange.

Two electrons at heights $z$ and $z'$ interact in the plane with transform $(2\pi C/q)e^{-q|z-z'|}$. Averaging over both heights defines $F$. Put $s=q/b$ and $a=1+s$. With $v$ the smaller height and $v+t$ the larger, both in units of $1/b$,

$$F=2\int_0^\infty dv\,\frac{v^2e^{-v}}2\int_0^\infty dt\,\frac{(v+t)^2e^{-v}}2e^{-at}.$$

The $t$ integral of $(v+t)^2e^{-at}$ is $v^2/a+2v/a^2+2/a^3$. Integrating over $v$ then gives

$$F=\frac12\left(\frac3{4a}+\frac3{4a^2}+\frac1{2a^3}\right)
=\frac{8+9s+3s^2}{8(1+s)^3}.$$

For small $q$, $F\to1$: distant electrons do not notice the thickness. For larger $q$ the repulsion is softened, and so is the exchange energy. Numerical quadrature of the overlap formula gives

$$\varepsilon_x^{\rm thick}=-34.4\ \mathrm{meV},$$

which is 0.632 of the ideal value. For this assumed profile, thickness removes 20 meV.

The premise of one occupied subband is itself strained. The same charge makes the potential well $V(z)=K\int_0^zQ\,dz'$, which becomes flat deep in the buffer. Solving the Schrödinger equation in this well by finite differences, with hard walls at 0 and 40 nm, puts the lowest level about 70 meV below the flat buffer edge. Filling one subband with all the electrons requires $E_F=119.7$ meV above that level, hence states above the buffer edge. In the well of this trial profile one subband cannot hold all the charge. Charge in the buffer, a barrier behind the channel, or the exchange and correlation potential would change the well. The value $-34.4$ meV thus measures the effect of a plausible width and is not a self-consistent result.

### A metal gate

Return to the zero-thickness layer and put an ideal metal plane at $d=20$ nm, with the same permittivity in between. Each electron has an image of opposite sign at distance $2d$ from the layer. The interaction becomes $C/r-C/\sqrt{r^2+4d^2}$, and

$$F(q)=1-e^{-2qd}.$$

The second term weakens exchange by

$$\Delta\varepsilon_x=\frac{C}{4\pi^2n}\int_0^{2k_F}A(q)e^{-2qd}\,dq.$$

When $k_Fd\gg1$, the exponential selects small $q$, where $A\approx\pi k_F^2=2\pi^2n$. The integral of the exponential is about $1/(2d)$, and

$$\Delta\varepsilon_x\approx\frac{C}{4d}=2.02\ \mathrm{meV}.$$

Here $k_Fd=15.9$, and quadrature of the full expression gives 1.98 meV. This is the change in exchange alone. The gate also changes the direct electrostatic energy, and each electron is attracted to its own image with energy $-C/(4d)$. That term nearly cancels the exchange shift, because an electron and its exchange hole together are neutral as seen from a distant gate.

### Temperature

At temperature $T$ use free-electron Fermi occupations $f$ at fixed density. Let $x=k_Fr$, $\kappa=k/k_F$ and $t=k_BT/E_F$. The one-spin density matrix is $(n/2)g(x)$, with

$$g(x)=2\int_0^\infty\kappa f(\kappa)J_0(\kappa x)\,d\kappa,\qquad
f=\frac1{e^{(\kappa^2-\mu)/t}+1}.$$

The condition $g(0)=1$ keeps the density fixed. It reads $t\ln(1+e^{\mu/t})=1$, so $\mu=t\ln(e^{1/t}-1)$ in units of $E_F$. In real space the exchange energy per electron is

$$\varepsilon_x(T)=-\frac1n\int d^2r\,\frac Cr\left(\frac n2g\right)^2
=-\frac{Ck_F}{4}\int_0^\infty g^2\,dx,$$

where the two spins have again cancelled the factor 1/2, and $n=k_F^2/(2\pi)$ was used.

At 300 K, $k_BT=25.9$ meV and $t=0.216$. Numerical quadrature gives $-50.6$ meV, a weakening of 3.8 meV. This average over the free-electron ensemble is the first-order exchange part of the free energy at fixed density. The corresponding shift of the internal energy is $\varepsilon_x-T\,d\varepsilon_x/dT$, about $-56$ meV here. The gas is still largely degenerate. In the opposite limit $t\gg1$, $f\approx t^{-1}e^{-\kappa^2/t}$ and $g\approx e^{-x^2t/4}$, so

$$\varepsilon_x(T)\approx-\frac{Ck_F}{8}\sqrt{\frac{2\pi}{t}}.$$

Exchange then fades as $T^{-1/2}$: the range over which equal spins avoid each other shrinks with the thermal wavelength.

### Correlation and the lattice

Exchange keeps equal spins apart. Correlation is the further lowering of the energy when the electrons, including those of opposite spin, adjust to their repulsion. The Attaccalite–Moroni–Gori-Giorgi–Bachelet functional for the ideal two-dimensional gas, evaluated at $r_s=0.7576$ and converted with the energy unit $C/a^*$, gives $-8.3$ meV per electron. This is an addition to the exchange energy, not a correction of its value. It outweighs the first-order total of 5.4 meV found in (b) and makes the total energy of the ideal gas negative.

The permittivity 8.9 includes the displacement of the ions, and its use assumes that they follow the electrons. If they did not move at all, a high-frequency permittivity would apply. With a rough value of 5.3,

$$\varepsilon_x=-54.43\times\frac{8.9}{5.3}=-91.4\ \mathrm{meV}.$$

This is a limiting case, and the two permittivities do not bracket the answer. To lowest order in the coupling to a polar phonon of energy $\hbar\omega$, the lattice part of the exchange between two occupied states that differ in energy by $\Delta$ carries the weight $(\hbar\omega)^2/[(\hbar\omega)^2-\Delta^2]$. The weight is 1 for a fast phonon and tends to 0 for a slow one, but it exceeds 1 for $0<|\Delta|<\hbar\omega$, and the factor $1/q$ favours such pairs. For $\hbar\omega$ near 90 meV the exchange can therefore be weaker than the static value rather than stronger. A proper treatment needs the full frequency-dependent coupling of electrons and polar phonons.

### The model beside a real device

The density, mass, permittivity and gate distance are roughly those of an AlGaN/GaN high-electron-mobility transistor. In such a device the assumption of zero thickness fails clearly, and the profile used here moves exchange from $-54$ to about $-34$ meV. The static permittivity is also doubtful: the polar optical phonon energy of GaN is roughly 90 meV, comparable with $E_F$, and the rigid-lattice limit makes the ideal exchange 37 meV stronger. The gate and room temperature each weaken it by only a few meV. These shifts were found one at a time, with the other conditions left ideal, and should not simply be added. With the assumed profile held fixed, a change of permittivity from 8.9 to 5.3 takes exchange from $-34$ to $-58$ meV. The value $-54$ meV is therefore the answer for the ideal gas. In the device, thickness weakens exchange by about 20 meV. The effect of the lattice response is not determined here: the rigid-lattice value is a limit that does not apply when the phonon energy is comparable with $E_F$, and it fixes neither the size nor the sign of the correction.

Numerical values quoted here were computed with a short program.
